# Ambipolar symmetry of a p-i-n tunnel transistor with a midgap gate

## Problem

A nanotube transistor has a grounded p-doped source, an undoped gated channel and an n-doped drain at $V_D>0$. It is mirror symmetric about its centre, the two dopings are equal and opposite, and there is no fixed charge and no gate current. Transport is ballistic.

Atomic units are used in the algebra, with electron charge $-1$. The electrostatic potential $\phi$ is defined so that the local midgap energy is $-\phi$. The source Fermi level is $0$ and the drain Fermi level is $-V_D$. A midgap gate means that flat band occurs at $\phi=V_G$.

One subband is a chain of cells $i=1,\dots,N$, each with an atom $A_i$ and an atom $B_i$. The hopping is $-t$ between $A_i$ and $B_i$, and $-b$ between $B_i$ and $A_{i+1}$. Both atoms of a cell feel the same $\phi_i$, so $H=H_0-\phi$. With cell length $a$, the bands of $H_0$ are $\pm|t+b\,e^{ika}|$ and the half-gap is $\Delta=|t-b|$.

The potential obeys

$$K\frac{d^2\phi}{dx^2}-C(x)(\phi-V_G)+p-n+N(x)=0,\tag{1}$$

where $K>0$, $C\ge0$ is the gate capacitance per length, and $N(x)$ is the doping charge, $-N_0$ in the source and $+N_0$ in the drain. Electrons are taken to be in equilibrium with the drain and holes with the source, which is reasonable while tunnelling supplies little of the charge.

(a) Relate the potentials at gate voltages $V_G$ and $V_D-V_G$.

(b) Show that $I(V_G)=I(V_D-V_G)$.

(c) Does this make $V_D/2$ the minimum? What do a gate that is not midgap, and a uniform fixed charge in the channel, change?

(d) Evaluate a (16,0) carbon nanotube at $V_D=0.4$ V, break the symmetry, and size what the model omits.

## Solution

### (a) The potential

Let $D(\varepsilon)$ be the density of states per length at distance $\varepsilon$ from midgap. It is the same in both bands, because reversing the sign of the wave function on all $B$ atoms reverses the sign of $H_0$. With $f(E)=1/(e^{E/T}+1)$, where $T$ is the temperature in energy units, define

$$F(\eta)=\int_\Delta^\infty D(\varepsilon)f(\varepsilon-\eta)\,d\varepsilon .$$

A conduction state has energy $-\phi+\varepsilon$ and drain occupation $f(-\phi+\varepsilon+V_D)$. A valence state has energy $-\phi-\varepsilon$ and is empty with probability $1-f(-\phi-\varepsilon)=f(\phi+\varepsilon)$. Therefore

$$n=F(\phi-V_D),\qquad p=F(-\phi).\tag{2}$$

Let the device run from $x=0$ to $x=L$. Now let $\phi$ solve (1) at $V_G$, and define

$$\tilde\phi(x)=V_D-\phi(y),\qquad y=L-x,\qquad \tilde V_G=V_D-V_G .$$

Each term of (1) changes sign:

- Two derivatives in $x$ equal two derivatives in $y$, so $\tilde\phi_{xx}(x)=-\phi_{yy}(y)$.
- $\tilde\phi(x)-\tilde V_G=-[\phi(y)-V_G]$, and $C(x)=C(y)$.
- From (2), $\tilde n(x)=F(-\phi(y))=p(y)$ and $\tilde p(x)=F(\phi(y)-V_D)=n(y)$, so $\tilde p-\tilde n=-(p-n)$.
- $N(x)=-N(y)$.

The left side of (1) for $\tilde\phi$ is thus minus that for $\phi$ at $y$, which is zero.

The boundary values also match. The neutral source potential $\phi_S$ satisfies $F(-\phi_S)-F(\phi_S-V_D)-N_0=0$. Inserting $V_D-\phi_S$ into the drain condition gives $F(\phi_S-V_D)-F(-\phi_S)+N_0=0$, the same equation. Hence $\phi_D=V_D-\phi_S$, and $\tilde\phi(0)=V_D-\phi_D=\phi_S$, as required.

It remains to show that $\tilde\phi$ is the solution, not merely one of several. Let $w=\phi_1-\phi_2$ be the difference of two solutions at the same bias; it vanishes at both ends. Subtract their equations, multiply by $w$ and integrate the first term by parts:

$$\int\left[K\left(\frac{dw}{dx}\right)^2+Cw^2\right]dx=\int(\rho_1-\rho_2)\,w\,dx,\qquad \rho=p-n .$$

By (2), $\rho$ falls as $\phi$ rises, so the right side is not positive. The left side is not negative. Both vanish, $w$ is constant, and the boundary values make it zero. Thus

$$\phi(x;V_D-V_G)=V_D-\phi(L-x;V_G).\tag{3}$$

### (b) The current

Let $S$ reverse the sign on $B$ atoms, and let $M$ exchange $A_i$ with $B_{N+1-i}$. The mirror maps $t$ bonds to $t$ bonds and $b$ bonds to $b$ bonds, so $MH_0M=H_0$, while $SH_0S=-H_0$. Set $U=SM$, with inverse $U^{-1}=MS$. Then $UH_0U^{-1}=-H_0$ and $U\phi U^{-1}=\phi_{\rm rev}$, the reversed potential, so

$$UHU^{-1}=-H_0-\phi_{\rm rev}.$$

By (3), the Hamiltonian at the mirrored gate voltage is

$$\tilde H=H_0-V_D+\phi_{\rm rev}=-UHU^{-1}-V_D.$$

Choose $\tilde E=-V_D-E$. The retarded Green function becomes

$$\tilde G(\tilde E)=(\tilde E+i0-\tilde H)^{-1}=(-E+i0+UHU^{-1})^{-1}=-U\,G(E)^\dagger\,U^{-1}.$$

The same relation holds for the leads, which $M$ exchanges, so the lead self-energies obey $\tilde\Sigma_L(\tilde E)=-U\Sigma_R(E)^\dagger U^{-1}$. With $\Gamma=i(\Sigma-\Sigma^\dagger)$ this gives $\tilde\Gamma_L=U\Gamma_RU^{-1}$, and likewise $\tilde\Gamma_R=U\Gamma_LU^{-1}$. The transmission is $\mathcal T=\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]$. The two minus signs cancel, as do the factors $U^{-1}U$:

$$\tilde{\mathcal T}(\tilde E)=\mathrm{Tr}[\Gamma_RG^\dagger\Gamma_LG]=\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]=\mathcal T(E).$$

The second equality is cyclic invariance of the trace.

With two spins and two equal subbands, the drain current is

$$I=\frac{4}{2\pi}\int\mathcal T(E)\,[f(E)-f(E+V_D)]\,dE .$$

Since $f(-E)=1-f(E)$, the occupation factor at $\tilde E$ is

$$f(-V_D-E)-f(-E)=[1-f(E+V_D)]-[1-f(E)]=f(E)-f(E+V_D).$$

Changing the integration variable from $\tilde E$ to $E$ reverses the limits and the sign of the differential together. The integrals at the two gate voltages are therefore equal:

$$I(V_D-V_G)=I(V_G).$$

Physically, the mirror reverses the particle flow and the exchange of electrons with holes reverses the charge carried, so the electric current keeps its sign.

### (c) Minimum, gate offset and fixed charge

Differentiating the result gives $I'(V_G)=-I'(V_D-V_G)$, hence $I'(V_D/2)=0$ for a smooth curve. Symmetry supplies a stationary point but does not by itself say that it is a minimum; that has to be read from the computed curve.

If the gate work function exceeds the midgap one by $w$ (in eV, read as volts), flat band moves to $\phi=V_G-w$. Every $V_G$ above becomes $V_G-w$, and the centre moves to $V_D/2+w$. A uniform fixed charge $q$ per length throughout the gated region, where $C$ is constant, adds $q$ to (1). Since $-C(\phi-V_G)+q=-C(\phi-V_G-q/C)$, the centre moves to $V_D/2-q/C$. Both changes shift the curve without distorting it.

As $V_D\to0$ the centre tends to $V_G=0$, and the linear conductance is even in gate voltage.

### (d) A (16,0) nanotube

Take $t=2.70$ eV and bond length 0.142 nm. For the lowest subband $b=2t\cos(5\pi/16)=3.000$ eV, so the gap is $2\Delta=0.600$ eV. Diagonalizing the full 64-atom cell at zero axial wave number gives the same half-gap, twice, as a test of the chain.

The coaxial oxide is 3 nm thick with relative permittivity 16, which gives $C=3.16\ e/(\mathrm{V\,nm})$. The constant $K$ is set by taking the screening length of a uniformly filled cylinder, $\lambda=\sqrt{K/C}=r_{\rm out}/2.405=1.51$ nm, where $r_{\rm out}=3.63$ nm is the outer radius of the oxide. This neglects the hollow interior of the tube. A vacuum core shortens the length to 1.44 nm, which raises the on current by about 14% and the minimum by about 4%, so the digits below describe the model and not a real tube. The doping is $0.40\ e$/nm, the gate length 20.0 nm and the temperature 300 K.

**Where the junctions open.** Neutrality gives $\phi_S=-0.3616$ V and $\phi_D=0.7616$ V, whose sum is $V_D$. The source valence edge lies at $-\phi_S-\Delta=0.0615$ eV and the drain conduction edge at $-\phi_D+\Delta=-0.4615$ eV. Interband current flows between these energies.

In mid-channel $\phi\simeq V_G$. The channel conduction edge $-V_G+\Delta$ drops below the source valence edge when

$$V_G>2\Delta+\phi_S=0.239\ \mathrm V.$$

The channel valence edge rises above the drain conduction edge when

$$V_G<\phi_D-2\Delta=0.161\ \mathrm V.$$

Between these values the channel gap covers the whole energy window, and carriers must tunnel the full channel length. The interval is centred on 0.200 V. With $\phi_S$ held at its present value, it closes at $V_D=2(0.239)\simeq0.48$ V; beyond that both junctions are open at $V_D/2$.

| $\lvert V_G-V_D/2\rvert$ (V) | $I$ on either side (µA) |
|---|---|
| 0.00 | $4.67\times10^{-6}$ |
| 0.05 | $2.03\times10^{-4}$ |
| 0.10 | $1.72\times10^{-2}$ |
| 0.20 | 0.357 |
| 0.30 | 1.30 |

The two sides were solved separately and differ by about $10^{-14}$ relative to the current. The numerical grid is itself mirror symmetric, so this tests the symmetry, not the accuracy of the currents. At the sampled voltages the centre is the minimum. Locating the centre from two gate voltages of equal current gives 0.200 V, and 0.100 V when $V_D$ is lowered to 0.2 V.

At $V_G=0.50$ V the axial field peaks at the source edge of the gate, at 2.3 MV/cm. At the mirrored voltage, $-0.10$ V, it peaks at the drain edge. The upper branch is governed by the source junction and the lower by the drain junction.

**Breaking the symmetry.** These comparisons hold the two gate voltages at $-0.10$ and $0.50$ V.

- Removing the gate from the last 8.1 nm of channel at the drain multiplies the lower-branch current by 0.062 and the upper by 1.00. The underlap suppresses ambipolar current here with almost no cost to the on current.
- Halving the drain doping gives $I_{\rm lower}/I_{\rm upper}=0.39$.
- A second-neighbour hopping $-t'$ with $t'=0.1t$ adds $-t'(\varepsilon^2/t^2-3)$ to both bands, because two nearest-neighbour steps reach each second neighbour once and return to the start in three ways. Measured from the new midgap, the bands are $\pm\varepsilon-(t'/t^2)(\varepsilon^2-\Delta^2)$. The curvatures at the edges are multiplied by $1\mp2t'\Delta/t^2$, so the electron-to-hole mass ratio is $1.022/0.978=1.05$. The current ratio is 0.995, a far smaller effect than unequal doping.

**The real case.** The hopping, oxide and doping are rough illustrative values. The largest omission found concerns the minimum. An electron can absorb an optical phonon, roughly 0.18 eV, and enter the channel although the junction is closed. A crude estimate for two junctions of length $2\lambda$, with a mean free path of roughly 15 nm and phonon occupation $9.5\times10^{-4}$, is

$$I_{\rm ph}\sim2\,(9.5\times10^{-4})\,\frac{3.0}{15}\,I(0.38\ \mathrm V)\simeq9\times10^{-5}\ \text{µA},$$

with $I(0.38\ \mathrm V)\simeq0.24$ µA. This is about 20 times the ballistic minimum and would lower the on/minimum ratio from $2.8\times10^5$ to about $1.3\times10^4$. Phonons of 0.10 to 0.14 eV are more numerous and, if coupled as strongly, would give roughly twice this amount. Such scattering preserves the symmetry if it is mirror symmetric and treats electrons and holes alike: exchanging the carriers turns an electron that absorbs a phonon into a hole that absorbs one.

Other omissions were sized only in part. At the on bias, the tunnelling charge in mid-channel acts like a gate shift of 4.5 mV, which alone lowers the on current by about 4%. Charge close to the source junction is not counted in this estimate. Including the evanescent states there, self-consistently, brings the total loss to about 12%. Replacing the local densities (2) by the quantum charge throughout also raises the minimum current by about 30%. The second subband has no energy window. Gate leakage at the on bias is roughly $10^{-6}$ of the on current if the oxide barrier is 2.0 eV and the tunnelling mass is 0.15 electron masses. Both enter an exponent, and a barrier of 1.5 eV would already raise the leakage tenfold. It was not estimated at the minimum. Contact resistance is left out and would reduce the on current. Trap-assisted tunnelling and band tails from the dopants are also left out. They often set the minimum current of real tunnel transistors, so the on/minimum ratios above are upper limits. A real device may also have unequal dopings or a charged oxide: the factor 0.39 above shows the effect of halving one doping, and a uniform trapped charge of $0.1\ e$/nm at the tube surface would move the centre by $0.1/3.16\simeq0.03$ V. The remaining values are in the numerical output.

## Computed values

```
temperature 300 K, kT 0.02585 eV
hopping t 2.70 eV, b 3.0001 eV, bond 0.142 nm
tube diameter 1.253 nm, gap 0.6002 eV
second subband half-gap 0.6335 eV
oxide 3.0 nm, relative permittivity 16
gate capacitance C 3.164 e/(V nm)
scaling length 1.508 nm, K 7.194 e nm/V
doping 0.40 e/nm, gate length 20.02 nm
drain bias 0.40 V
contact phi: source -0.36159 V, drain 0.76159 V
energy window 0.5230 eV
offset d (V), I(V_D/2+d), I(V_D/2-d) in microampere:
  0.00  4.66758e-06  4.66758e-06
  0.05  2.02673e-04  2.02673e-04
  0.10  1.72492e-02  1.72492e-02
  0.15  1.15923e-01  1.15923e-01
  0.20  3.57093e-01  3.57093e-01
  0.25  7.53295e-01  7.53295e-01
  0.30  1.29766e+00  1.29766e+00
largest relative mismatch of currents 1.2e-14
on current per tube diameter 1036.0 uA/um
on/minimum current ratio 2.780e+05
mid-channel phi at V_G=0.50 V: 0.49974 V
mirror cell phi at V_G=-0.10 V: -0.09974 V
mirrored potential error 4.4e-16 V
mirrored transmission error 3.9e-14
two starting guesses differ by 2.2e-16 V
energy-grid change: on 5.1e-06, min 5.9e-04
centre found at V_D=0.20 V: 0.100000 V
centre found at V_D=0.40 V: 0.200000 V
peak axial field 2.272 MV/cm
peak position from source edge: upper 0.00 nm, lower 20.02 nm
half drain doping: I_lower/I_upper 0.3859
drain underlap 8.09 nm: lower branch x 0.0619
  same underlap: upper branch x 1.0015
t'=0.1t: electron/hole mass ratio 1.0455
t'=0.1t: I_lower/I_upper 0.9948
injected charge 0.0142 e/nm, gate-voltage shift 0.0045 V
  on current with that shift x 0.9578
rough phonon 0.18 eV, path 15 nm, occupation 9.47e-04
rough phonon-assisted minimum current 9.22e-05 uA
second-subband window -0.1438 eV (negative = closed)
thermionic current bound 6.1e-11 uA
rough oxide barrier 2.0 eV, mass 0.15 m_e
rough gate leakage at on bias 1.5e-06 uA
oxide field at tube: mid 0.002, max 2.90 MV/cm
```
